# Class-J voltage waveforms at class-B output power and efficiency: a numerical check

```python
# Result under test: for drain current i = Imax*max(cos x, 0) and drain voltage
# v = Vdc*(1 - cos x)*(1 - b*sin x), the fundamental output power is Vdc*Imax/4
# and the efficiency is pi/4 for every b; v >= 0 holds exactly for |b| <= 1.
# x: phase angle; b: shape parameter; Vdc: supply voltage; Imax: peak current.
# Phasors: f = f0 + sum Re(Fn exp(j n x)); current enters the drain, so the
# load impedance is Zn = -Vn/In and the delivered power is -Re(Vn conj(In))/2.
import numpy as np
from scipy.integrate import quad

pi = np.pi

# Rough typical values for a 1 mm wide GaN-on-SiC transistor
VDC = 28.0            # V
IMAX = 1.0            # A
FREQ = 3.5e9          # Hz
C_OUT = 0.4e-12       # F, output capacitance
R_ON_COLD = 3.0       # ohm
R_ON_HOT = 4.5        # ohm, raised by heat and trapping
V_BREAK = 120.0       # V, drain-gate breakdown
V_THRESHOLD = -3.0    # V, gate bias in class B
V_DRIVE = 4.0         # V, gate drive amplitude
Q_HARMONIC = 30.0     # quality factor of the second-harmonic load
R_THERMAL = 12.0      # K/W
T_BASE = 358.0        # K
T_REF = 300.0         # K, temperature at which IMAX is given
CURRENT_LOSS = 0.0015 # 1/K, relative fall of current with temperature


def current(x):
    return IMAX * np.maximum(np.cos(x), 0.0)


def voltage(x, b):
    return VDC * (1 - np.cos(x)) * (1 - b * np.sin(x))


def average(func):
    edges = [-pi, -pi / 2, pi / 2, pi]
    return sum(quad(func, lo, hi, epsabs=1e-11)[0]
               for lo, hi in zip(edges[:-1], edges[1:])) / (2 * pi)


def phasor(func, n):
    return 2 * (average(lambda x: func(x) * np.cos(n * x))
                - 1j * average(lambda x: func(x) * np.sin(n * x)))


N = 8192
grid = 2 * pi * np.arange(N) / N
i_grid = current(grid)
i_phasors = 2 * np.fft.fft(i_grid) / N


def grid_power(v, i, n):
    vn = 2 * np.mean(v * np.exp(-1j * n * grid))
    i_n = 2 * np.mean(i * np.exp(-1j * n * grid))
    return -0.5 * (vn * np.conj(i_n)).real


def circuit_voltage(loads):
    v = np.full(N, VDC)
    for n, z in loads.items():
        v -= (z * i_phasors[n] * np.exp(1j * n * grid)).real
    return v


R_LOAD = 2 * VDC / IMAX


def load_1(b):
    return R_LOAD * (1 - 1j * b)


def load_2(b):
    return 1j * 3 * pi / 8 * b * R_LOAD


def peak_ratio(b):
    a = abs(b)
    roots = np.roots([1.0, -3 * a, 1.0, a])
    real = [r.real for r in roots if abs(r.imag) < 1e-9 and r.real < 1e-10]
    assert len(real) == 1
    t = real[0]
    c = (t * t - 1) / (t * t + 1)
    return c * (1 - c) / (1 + 2 * c)


# Current harmonics from their defining integrals
I0 = average(current)
I1 = phasor(current, 1)
I2 = phasor(current, 2)
assert abs(I0 - IMAX / pi) < 1e-9
assert abs(I1 - IMAX / 2) < 1e-9
assert abs(I2 - 2 * IMAX / (3 * pi)) < 1e-9

# Shape parameter for which the output capacitance alone is the second load
omega = 2 * pi * FREQ
b_cap = -(1 / (2 * omega * C_OUT)) / (3 * pi / 8 * R_LOAD)
assert -1 < b_cap < 0
assert abs(load_2(b_cap) - 1 / (2j * omega * C_OUT)) < 1e-9

# Power, efficiency, loads, dissipation and peak for the whole family
table = []
for b in (-1.0, b_cap, -0.5, 0.0, 0.5, 1.0):
    def wave(x, b=b):
        return voltage(x, b)
    V0 = average(wave)
    V1, V2, V3, V4 = [phasor(wave, n) for n in (1, 2, 3, 4)]
    assert abs(V1 - VDC * (-1 + 1j * b)) < 1e-7
    assert abs(V2 + 1j * b * VDC / 2) < 1e-7
    assert abs(V3) < 1e-7 and abs(V4) < 1e-7
    p1 = -0.5 * (V1 * np.conj(I1)).real
    p2 = -0.5 * (V2 * np.conj(I2)).real
    pdc = V0 * I0
    heat = average(lambda x: wave(x) * current(x))
    assert abs(p1 - VDC * IMAX / 4) < 1e-7
    assert abs(p2) < 1e-7
    assert abs(p1 / pdc - pi / 4) < 1e-8
    assert abs(heat - VDC * IMAX * (1 / pi - 0.25)) < 1e-7
    assert abs(-V1 / I1 - load_1(b)) < 1e-6
    assert abs(-V2 / I2 - load_2(b)) < 1e-6
    # Driving the loads with the current must rebuild the voltage waveform;
    # the tolerance covers the sampling error at the kinks of the current.
    rebuilt = circuit_voltage({1: load_1(b), 2: load_2(b)})
    assert np.max(np.abs(rebuilt - voltage(grid, b))) < 1e-4
    v = voltage(grid, b)
    assert v.min() > -1e-10
    assert abs(v.max() / VDC - peak_ratio(b)) < 1e-6
    table.append((b, p1, p1 / pdc, v.max(), 2 * VDC / v.max()))
assert abs(peak_ratio(1.0) - (1 + 1 / np.sqrt(2)) ** 2) < 1e-9
peaks = [voltage(grid, b).max() for b in np.linspace(0, 1, 21)]
assert np.all(np.diff(peaks) > 0)
outside = [voltage(grid, b).min() for b in (-1.05, 1.05)]
assert max(outside) < 0

# A delayed current destroys the independence of b
delay = np.deg2rad(20.0)
i_late = current(grid - delay)
late = []
for b in (-1.0, 0.0, 1.0):
    q1 = grid_power(voltage(grid, b), i_late, 1)
    q2 = grid_power(voltage(grid, b), i_late, 2)
    assert abs(q1 - VDC * IMAX / 4 * (np.cos(delay) + b * np.sin(delay))) < 1e-4
    assert abs(q2 + VDC * IMAX * b * np.sin(2 * delay) / (6 * pi)) < 1e-4
    late.append((b, q1, q2))

# On-resistance: waveform lifted by the knee voltage
knee = []
for r_on in (R_ON_COLD, R_ON_HOT):
    v_knee = r_on * IMAX
    for b in (-1.0, 0.0, 1.0):
        v = v_knee + (1 - v_knee / VDC) * voltage(grid, b)
        assert np.min(v - r_on * i_grid) > -1e-10
        p = grid_power(v, i_grid, 1)
        eff = p / (np.mean(v) * np.mean(i_grid))
        assert abs(p - (VDC - v_knee) * IMAX / 4) < 1e-4
        assert abs(eff - pi / 4 * (1 - v_knee / VDC)) < 1e-5
    knee.append((r_on, v_knee, p, eff))

# Drain-gate peak voltage at the ends of the family
v_gate = V_THRESHOLD + V_DRIVE * np.cos(grid)
dg_peak = max(np.max(voltage(grid, b) - v_gate) for b in (-1.0, 1.0))
assert dg_peak < V_BREAK

# All harmonics above the first left on the output capacitance
cap_loads = {n: 1 / (1j * n * omega * C_OUT) for n in range(2, 201)}
cap_loads[1] = load_1(b_cap)
v_cap = circuit_voltage(cap_loads)
p_cap = grid_power(v_cap, i_grid, 1)
heat_cap = np.mean(v_cap * i_grid)
assert abs(p_cap + heat_cap - VDC * np.mean(i_grid)) < 1e-4
lift_cap = max(0.0, -v_cap.min())
eff_cap = p_cap / ((VDC + lift_cap) * I0)
v4_cap = abs(cap_loads[4] * i_phasors[4])
y_ext = 1 / load_1(b_cap) - 1j * omega * C_OUT
z_ext = 1 / y_ext
assert z_ext.real > 0

# Finite quality factor of the second-harmonic load
r_loss = abs(load_2(b_cap)) / Q_HARMONIC
v_loss = circuit_voltage({1: load_1(b_cap), 2: load_2(b_cap) + r_loss})
p2_loss = grid_power(v_loss, i_grid, 2)
assert abs(p2_loss - 0.5 * r_loss * abs(I2) ** 2) < 1e-5
lift_loss = max(0.0, -v_loss.min())
eff_loss = grid_power(v_loss, i_grid, 1) / ((VDC + lift_loss) * I0)

# Heating with the load held fixed: current scale found self-consistently
scale = 1.0
for _ in range(60):
    heat_hot = VDC * IMAX * (scale / pi - scale ** 2 / 4)
    t_channel = T_BASE + R_THERMAL * heat_hot
    scale = 1 - CURRENT_LOSS * (t_channel - T_REF)
for b in (-1.0, 0.0, 1.0):
    v_hot = VDC + scale * (voltage(grid, b) - VDC)
    i_hot = scale * i_grid
    p_hot = grid_power(v_hot, i_hot, 1)
    eff_hot = p_hot / (VDC * np.mean(i_hot))
    assert v_hot.min() > 0
    assert abs(np.mean(v_hot * i_hot) - heat_hot) < 1e-4
    assert abs(p_hot - scale ** 2 * VDC * IMAX / 4) < 1e-4
    assert abs(eff_hot - scale * pi / 4) < 1e-5

P_OUT = table[0][1]
print(f"Supply {VDC:.0f} V, peak current {IMAX:.1f} A, {FREQ/1e9:.1f} GHz")
print(f"Output capacitance {C_OUT*1e12:.1f} pF")
print(f"Current: mean {I0:.4f} A, first {I1.real:.4f} A, second {I2.real:.4f} A")
print(f"Class-B load resistance {R_LOAD:.1f} ohm")
print(f"Supply power {VDC*I0:.3f} W, dissipation {heat:.3f} W")
print(f"Output power {P_OUT:.3f} W = {10*np.log10(P_OUT*1e3):.2f} dBm")
print("Family: b, output W, efficiency %, peak V, power ratio at equal peak")
for b, p, eff, vp, ratio in table:
    print(f"  {b:+.3f}  {p:.3f}  {100*eff:.2f}  {vp:.2f}  {ratio:.3f}")
print(f"Lowest voltage at b = +1.05: {outside[1]:.2f} V")
print(f"b set by output capacitance: {b_cap:.3f}")
print(f"  Z1 = {load_1(b_cap):.1f} ohm, Z2 = {load_2(b_cap):.1f} ohm")
print(f"  external Z1 outside the capacitance = {z_ext:.1f} ohm")
print(f"Current delayed by {np.rad2deg(delay):.0f} deg: b, P1 W, P2 W")
for b, q1, q2 in late:
    print(f"  {b:+.0f}  {q1:.3f}  {q2:+.3f}")
print("On-resistance ohm, knee V, output W, efficiency %")
for r_on, vk, p, eff in knee:
    print(f"  {r_on:.1f}  {vk:.1f}  {p:.3f}  {100*eff:.2f}")
print(f"Gate bias {V_THRESHOLD:.0f} V, gate drive amplitude {V_DRIVE:.0f} V")
print(f"Drain-gate peak at |b| = 1: {dg_peak:.1f} V; breakdown {V_BREAK:.0f} V")
print(f"Higher harmonics on capacitance: fourth {v4_cap:.2f} V")
print(f"  lowest {v_cap.min():.2f} V, peak {v_cap.max():.2f} V")
print(f"  efficiency after raising supply {100*eff_cap:.2f} %")
print(f"Second-harmonic Q {Q_HARMONIC:.0f}: resistance {r_loss:.2f} ohm")
print(f"  power lost {p2_loss:.4f} W, lowest voltage {v_loss.min():.2f} V")
print(f"  efficiency after raising supply {100*eff_loss:.2f} %")
print(f"Thermal resistance {R_THERMAL:.0f} K/W, base {T_BASE:.0f} K")
print(f"Current loss {100*CURRENT_LOSS:.2f} %/K above {T_REF:.0f} K")
print(f"  channel {t_channel:.1f} K, current factor {scale:.3f}")
print(f"  dissipation {heat_hot:.3f} W, output {p_hot:.3f} W")
print(f"  efficiency with fixed load {100*eff_hot:.2f} %")
print("verified")
```

It prints:

```
Supply 28 V, peak current 1.0 A, 3.5 GHz
Output capacitance 0.4 pF
Current: mean 0.3183 A, first 0.5000 A, second 0.2122 A
Class-B load resistance 56.0 ohm
Supply power 8.913 W, dissipation 1.913 W
Output power 7.000 W = 38.45 dBm
Family: b, output W, efficiency %, peak V, power ratio at equal peak
  -1.000  7.000  78.54  81.60  0.686
  -0.862  7.000  78.54  76.96  0.728
  -0.500  7.000  78.54  65.54  0.854
  +0.000  7.000  78.54  56.00  1.000
  +0.500  7.000  78.54  65.54  0.854
  +1.000  7.000  78.54  81.60  0.686
Lowest voltage at b = +1.05: -1.43 V
b set by output capacitance: -0.862
  Z1 = 56.0+48.2j ohm, Z2 = 0.0-56.8j ohm
  external Z1 outside the capacitance = 24.7+42.4j ohm
Current delayed by 20 deg: b, P1 W, P2 W
  -1  4.184  +0.955
  +0  6.578  +0.000
  +1  8.972  -0.955
On-resistance ohm, knee V, output W, efficiency %
  3.0  3.0  6.250  70.12
  4.5  4.5  5.875  65.92
Gate bias -3 V, gate drive amplitude 4 V
Drain-gate peak at |b| = 1: 87.5 V; breakdown 120 V
Higher harmonics on capacitance: fourth 1.21 V
  lowest -0.23 V, peak 76.64 V
  efficiency after raising supply 77.91 %
Second-harmonic Q 30: resistance 1.89 ohm
  power lost 0.0427 W, lowest voltage -0.40 V
  efficiency after raising supply 77.43 %
Thermal resistance 12 K/W, base 358 K
Current loss 0.15 %/K above 300 K
  channel 387.5 K, current factor 0.869
  dissipation 2.460 W, output 5.283 W
  efficiency with fixed load 68.23 %
verified
```
